**Doubling a Clausius-Mossotti permittivity: test with a lattice of coupled dipoles**

The program tests the statement that raising the relative permittivity from 13 to 26, at fixed volume V per formula unit, requires the total polarisability α to grow by the factor 125/112. It sums the local-field coefficients of a simple cubic dipole lattice by the Ewald method, solves the coupled dipole equations for a CsCl lattice, and finds the required polarisabilities by root search. It asserts that these agree with the Clausius-Mossotti formula and that, in the cases tried, the permittivity depends on the sum of the site polarisabilities and not on how it is shared. Further assertions cover the local-field enhancement (ε + 2)/3, the logarithmic sensitivity of ε to α, the divergence point, and the growth of the ionic part when the electronic part is fixed. The output shows an increase of 11.61 percent in α, while linear extrapolation from the starting point gives 21.67 percent and the divergence lies 25 percent above the start. With an electronic permittivity of 4, the ionic polarisability alone must grow by 30.95 percent. The local-field coefficient is 1/3 at both CsCl sites but −0.3564 at a face centre, where the Lorentz field does not apply.

## Check in Python

```python
"""
Result under test: in a Clausius-Mossotti dielectric, raising the relative
permittivity eps from 13 to 26 at fixed volume V per formula unit needs the
total polarisability to grow only by the factor 125/112 (about 12 percent).

Symbols: a = alpha/(4 pi eps0) is the polarisability volume in cubic angstrom,
x = 4 pi a/(3 V) = (eps - 1)/(eps + 2), eps_inf = electronic permittivity.
Independent road: coupled point dipoles on a CsCl lattice, with local-field
coefficients summed by the Ewald method.
"""
import itertools
import numpy as np
from scipy.constants import epsilon_0, angstrom
from scipy.optimize import brentq
from scipy.special import erfc


def local_field_coefficient(offset, eta):
    """L in E_loc = E + L P/eps0 at a point displaced by offset from a simple
    cubic lattice (unit cell edge) of equal dipoles along z; E is macroscopic."""
    offset = np.array(offset, dtype=float)
    cells = np.array(list(itertools.product(range(-6, 7), repeat=3)), float)
    r = cells + offset
    r2 = np.sum(r**2, axis=1)
    keep = r2 > 1e-12
    r, r2 = r[keep], r2[keep]
    d = np.sqrt(r2)
    gauss = 2 * eta / np.sqrt(np.pi) * np.exp(-eta**2 * r2)
    b = erfc(eta * d) / d**3 + gauss / r2
    c = 3 * erfc(eta * d) / d**5 + gauss * (2 * eta**2 + 3 / r2) / r2
    field = np.sum(r[:, 2]**2 * c - b)
    k = 2 * np.pi * cells[np.any(cells != 0, axis=1)]
    k2 = np.sum(k**2, axis=1)
    field -= 4 * np.pi * np.sum(k[:, 2]**2 / k2 * np.exp(-k2 / (4 * eta**2))
                                * np.cos(k @ offset))
    if np.allclose(offset, 0):
        field += 4 * eta**3 / (3 * np.sqrt(np.pi))
    return field / (4 * np.pi)


# Local field: both CsCl sites, and a face centre as a case that must differ
corner = local_field_coefficient((0, 0, 0), 2.0)
body = local_field_coefficient((0.5, 0.5, 0.5), 2.0)
face = local_field_coefficient((0.5, 0.5, 0), 2.0)
for point, value in (((0, 0, 0), corner), ((0.5, 0.5, 0.5), body),
                     ((0.5, 0.5, 0), face)):
    assert abs(local_field_coefficient(point, 2.5) - value) < 1e-9
assert abs(corner - 1 / 3) < 1e-9
assert abs(body - 1 / 3) < 1e-9
assert abs(face - 1 / 3) > 0.1

volume = 40.0      # cubic angstrom per formula unit, round model value
eps_start, eps_end = 13.0, 26.0
eps_inf = 4.0      # round model value
coupling = np.array([[corner, body], [body, corner]])


def dipole_response(a_first, a_second):
    """Site contributions to P/(eps0 E) from the coupled dipole equations."""
    strength = 4 * np.pi * np.array([a_first, a_second]) / volume
    return np.linalg.solve(np.eye(2) - strength[:, None] * coupling, strength)


def lattice_eps(a_first, a_second):
    return 1 + np.sum(dipole_response(a_first, a_second))


def lattice_eps_total(a_total, share=0.3):
    return lattice_eps(share * a_total, (1 - share) * a_total)


def cm_x(eps):
    return (eps - 1) / (eps + 2)


def cm_polarisability(eps):
    return 3 * volume / (4 * np.pi) * cm_x(eps)


# Total polarisabilities found from the lattice, compared with the formula
a_upper = 0.99 * 3 * volume / (4 * np.pi)
a_start = brentq(lambda a: lattice_eps_total(a) - eps_start, 0.1, a_upper,
                 xtol=1e-12)
a_end = brentq(lambda a: lattice_eps_total(a) - eps_end, 0.1, a_upper,
               xtol=1e-12)
assert abs(a_start / cm_polarisability(eps_start) - 1) < 1e-8
assert abs(a_end / cm_polarisability(eps_end) - 1) < 1e-8
ratio = a_end / a_start
assert abs(ratio - 125 / 112) < 1e-8
assert round(100 * (ratio - 1)) == 12
# Only the sum of the site polarisabilities matters
for share in (0.0, 0.5, 0.9):
    assert abs(lattice_eps_total(a_end, share) - eps_end) < 1e-6


# Local-field enhancement E_loc/E = dipole/(alpha E), from the lattice
def enhancement(a_total):
    response = np.sum(dipole_response(0.3 * a_total, 0.7 * a_total))
    return response * volume / (4 * np.pi * a_total)


f_start, f_end = enhancement(a_start), enhancement(a_end)
assert abs(f_start - (eps_start + 2) / 3) < 1e-6
assert abs(f_end - (eps_end + 2) / 3) < 1e-6
dipole_ratio = (lattice_eps_total(a_end) - 1) / (lattice_eps_total(a_start) - 1)
assert abs(dipole_ratio - 25 / 12) < 1e-6


# Logarithmic sensitivity by finite differences
def sensitivity(a_total, h=1e-5):
    up = np.log(lattice_eps_total(a_total * np.exp(h)))
    down = np.log(lattice_eps_total(a_total * np.exp(-h)))
    return (up - down) / (2 * h)


s_start, s_end = sensitivity(a_start), sensitivity(a_end)
for s, eps in ((s_start, eps_start), (s_end, eps_end)):
    assert abs(s - (eps - 1) * (eps + 2) / (3 * eps)) < 1e-5
linear_percent = 100 * (eps_end / eps_start - 1) / s_start
assert linear_percent > 100 * (ratio - 1)

# Divergence: the feedback matrix reaches eigenvalue one
start_strength = 4 * np.pi * a_start * np.array([0.3, 0.7]) / volume
feedback = np.max(np.linalg.eigvals(start_strength[:, None] * coupling).real)
critical_ratio = 1 / feedback
assert abs(critical_ratio - 1.25) < 1e-7
assert lattice_eps_total(0.999 * critical_ratio * a_start) > 1000

# Electronic part fixed on one site, ionic part on the other
a_el = brentq(lambda a: lattice_eps(0.0, a) - eps_inf, 0.1, a_upper, xtol=1e-12)
ion_upper = a_upper - a_el
ion_start = brentq(lambda a: lattice_eps(a, a_el) - eps_start, 0.0, ion_upper,
                   xtol=1e-12)
ion_end = brentq(lambda a: lattice_eps(a, a_el) - eps_end, 0.0, ion_upper,
                 xtol=1e-12)
ion_ratio = ion_end / ion_start
ion_formula = ((cm_x(eps_end) - cm_x(eps_inf))
               / (cm_x(eps_start) - cm_x(eps_inf)))
assert abs(ion_ratio - ion_formula) < 1e-7
assert ion_ratio > ratio

to_si = 4 * np.pi * epsilon_0 * angstrom**3
print(f"Volume per formula unit: {volume:.1f} cubic angstrom")
print(f"Starting permittivity: {eps_start:.0f} (dimensionless)")
print(f"Final permittivity: {eps_end:.0f} (dimensionless)")
print(f"Electronic permittivity: {eps_inf:.0f} (dimensionless)")
print(f"Local-field coefficient, dipole site: {corner:.6f} (dimensionless)")
print(f"Local-field coefficient, body centre: {body:.6f} (dimensionless)")
print(f"Local-field coefficient, face centre: {face:.4f} (dimensionless)")
print(f"x at start: {cm_x(eps_start):.6f} (dimensionless)")
print(f"x at end: {cm_x(eps_end):.6f} (dimensionless)")
print(f"Total polarisability volume, start: {a_start:.4f} cubic angstrom")
print(f"Total polarisability volume, end: {a_end:.4f} cubic angstrom")
print(f"Total polarisability, start: {a_start * to_si:.4e} C m^2/V")
print(f"Total polarisability, end: {a_end * to_si:.4e} C m^2/V")
print(f"Polarisability ratio: {ratio:.5f} (dimensionless)")
print(f"Polarisability increase: {100 * (ratio - 1):.2f} percent")
print(f"Local field / macroscopic field, start: {f_start:.4f} (dimensionless)")
print(f"Local field / macroscopic field, end: {f_end:.4f} (dimensionless)")
print(f"Local-field factor ratio: {f_end / f_start:.4f} (dimensionless)")
print(f"Dipole ratio at fixed macroscopic field: {dipole_ratio:.4f} (dimensionless)")
print(f"Sensitivity dln(eps)/dln(alpha), start: {s_start:.3f} (dimensionless)")
print(f"Sensitivity dln(eps)/dln(alpha), end: {s_end:.3f} (dimensionless)")
print(f"Increase by linear extrapolation: {linear_percent:.2f} percent")
print(f"Divergence above start polarisability: {100 * (critical_ratio - 1):.2f} percent")
print(f"Electronic polarisability volume: {a_el:.4f} cubic angstrom")
print(f"Ionic polarisability volume, start: {ion_start:.4f} cubic angstrom")
print(f"Ionic polarisability volume, end: {ion_end:.4f} cubic angstrom")
print(f"Ionic increase, electronic part fixed: {100 * (ion_ratio - 1):.2f} percent")
print("all assertions hold")
```

Printed output:

```
Volume per formula unit: 40.0 cubic angstrom
Starting permittivity: 13 (dimensionless)
Final permittivity: 26 (dimensionless)
Electronic permittivity: 4 (dimensionless)
Local-field coefficient, dipole site: 0.333333 (dimensionless)
Local-field coefficient, body centre: 0.333333 (dimensionless)
Local-field coefficient, face centre: -0.3564 (dimensionless)
x at start: 0.800000 (dimensionless)
x at end: 0.892857 (dimensionless)
Total polarisability volume, start: 7.6394 cubic angstrom
Total polarisability volume, end: 8.5262 cubic angstrom
Total polarisability, start: 8.5000e-40 C m^2/V
Total polarisability, end: 9.4866e-40 C m^2/V
Polarisability ratio: 1.11607 (dimensionless)
Polarisability increase: 11.61 percent
Local field / macroscopic field, start: 5.0000 (dimensionless)
Local field / macroscopic field, end: 9.3333 (dimensionless)
Local-field factor ratio: 1.8667 (dimensionless)
Dipole ratio at fixed macroscopic field: 2.0833 (dimensionless)
Sensitivity dln(eps)/dln(alpha), start: 4.615 (dimensionless)
Sensitivity dln(eps)/dln(alpha), end: 8.974 (dimensionless)
Increase by linear extrapolation: 21.67 percent
Divergence above start polarisability: 25.00 percent
Electronic polarisability volume: 4.7746 cubic angstrom
Ionic polarisability volume, start: 2.8648 cubic angstrom
Ionic polarisability volume, end: 3.7515 cubic angstrom
Ionic increase, electronic part fixed: 30.95 percent
all assertions hold
```
